Stress tensor with ultrasoft pseudopotentials in a plane-wave basis, part 2

We seek the stress σ_ab = (1/Ω) dE/dε_ab, with p = −(σ_xx + σ_yy + σ_zz)/3, for a cell of volume Ω under strain r → (1+ε)r, with ultrasoft pseudopotentials, in Hartree atomic units. At fixed coefficients c_n(G), integer labels and reduced atomic positions, K = k + G obeys ∂K_c/∂ε_ab = −K_a δ_bc, and the phases e^(−iK·τ) are strain-free.

Band n has occupation f_n and level e_n: Hc_n = e_n S c_n, H = ½K² + V + Σ_I,ij D^I_ij β^I_i β^I_j†, S = 1 + Σ_I,ij q_ij β^I_i β^I_j†. Projectors are β(K) = Ω^(−1/2) β̃(K) e^(−iK·τ); P^I_in = ⟨β^I_i|ψ_n⟩, ρ^I_ij = Σ_n f_n P^I_in* P^I_jn. Augmentation functions Q_ij have q_ij = Q_ij(0); D⁰_ij is bare, and

D^I_ij = D⁰_ij + Σ_G V*(G) Q_ij(G) e^(−iG·τ_I)   (5.3)

N(G) = Ω n(G) is the full reduced density. L is E minus the orthonormality constraints with multipliers f_n e_n; Ωσ_ab = ∂L/∂ε_ab at fixed c. Results:

∂N(G)/∂ε_ab = Σ_I,ij [ (∂ρ^I_ij/∂ε_ab) Q_ij(G) + ρ^I_ij (−G_a∂_bQ_ij(G)) ] e^(−iG·τ_I)   (7.1)

A_ab = Σ_n f_n Σ_I,ij (D^I_ij − e_n q_ij) 2Re[ P^I_in* ∂P^I_jn/∂ε_ab ]   (7.2)

B_ab = Σ_I,ij ρ^I_ij Σ_G V*(G) e^(−iG·τ_I) (−G_a ∂_b Q_ij(G))   (7.3)

Ωσ_ab = −Σ_n f_n ΣK_aK_b|c_n|² + ∂E_d/∂ε_ab|_N + ∂E_ion/∂ε_ab + A_ab + B_ab   (7.4)

A_ab(volume) = −δ_ab Σ_n f_n Σ_I,ij (D^I_ij − e_n q_ij) P*_in P_jn   (7.5)

B_ab = Σρ_ij ∫V ∂(x_bQ_ij)/∂x_a d³x = −Σ_I,ij ρ^I_ij ∫ (∂V/∂x_a) x_b Q_ij(x) d³x   (7.6)

The rest of A is its shape part. E_d holds local, Hartree and exchange-correlation energies, E_ion the ion-ion energy. Divergent G = 0 Coulomb parts are dropped, leaving v(0) = lim[v + 4πZ/G²] for the local potential v.

With ∂_b ≡ ∂/∂K_b, real harmonics Y, Bessel functions j_l and Gaunt coefficients C^LM_ij, it remains to differentiate

β̃_i(K) = 4π(−i)^l F_l(K) Y_lm(K̂),   F_l(K) = ∫r² b_l(r) j_l(Kr) dr

Q_ij(G) = 4πΣ_LM (−i)^L C^LM_ij F^L_ij(G) Y_LM(Ĝ),   F^L_ij(G) = ∫r² Q^L_ij(r) j_L(Gr) dr

Both derivatives need −K_a∂_b[F(K)Y(K̂)]. The radial factor gives ∂_bF = F′K̂_b. For the angular factor, let R_lm be the solid harmonic, the homogeneous polynomial of degree l with Y(K̂) = R(K)/K^l. Then ∂_bY = (∂_bR)(K)/K^l − l K_b R(K)/K^(l+2). The gradient of R is homogeneous of degree l−1, so ∂_bY = (1/K)[(∂_bR)(K̂) − l K̂_b Y]. Multiplying by K_a = K K̂_a,

−K_a∂_b[FY] = −K F′ K̂_aK̂_b Y − F K̂_a [(∂_bR)(K̂) − l K̂_b Y]   (8.1)

with K F′ = ∫r² b(r) (Kr) j_l′(Kr) dr. The radial term is symmetric in ab; the angular term in general is not. Its trace vanishes, because Euler's relation gives K̂·∇R(K̂) = lY, so the pressure needs only radial derivatives. At K = 0 the expression is zero: K F′ vanishes, F(0) = 0 for l ≥ 1, and the bracket is zero for l = 0. The G = 0 term of B therefore vanishes, in line with ∂q_ij/∂ε = 0.

Test on Gaussians, where Cartesian forms exist. For β_s = B_s e^(−γr²), β̃_s = B_s g with g = (π/γ)^(3/2) e^(−K²/4γ), and −K_a∂_b g = K_aK_b g/(2γ); (8.1) gives the same with K g′ = −K²g/(2γ). For β_c = B_p x_c e^(−γr²), β̃_c = B_p i∂_c g = −iB_p K_c g/(2γ). Apart from the constant, the direct derivative is

−K_a∂_b(K_c g) = −K_a δ_bc g + K_aK_bK_c g/(2γ)

In (8.1) take R = K_c, Y = K̂_c, F = K g, so K F′ = K g(1 − K²/2γ). The radial term is −K g K̂_aK̂_bK̂_c + K_aK_bK_c g/(2γ). The angular term is −K g K̂_aδ_bc + K g K̂_aK̂_bK̂_c. The triple unit-vector terms cancel and the direct result remains. The piece −K_aδ_bc g is the unsymmetric one. Because the angular term of (8.1) is traceless as a whole, dropping all of it leaves the pressure right but in general makes the individual components wrong when l ≥ 1.

Entry 9. Two invariances

Shift of the potential. Let V(0) → V(0) + V₀. By (5.3), D → D + V₀Q(0) = D + V₀q. Then H → H + V₀ + V₀Σq_ijβ_iβ_j† = H + V₀S, so the c_n are unchanged and e_n → e_n + V₀. The weight D − e_n q is unchanged, and B has no G = 0 term. If the e q term is left out, A changes by V₀Σq_ij∂ρ_ij = V₀ ∂N(0)/∂ε_ab, and the computed stress depends on the energy zero. If the bare D⁰ is used with e_n q, the same dependence appears with opposite sign.

Rotation. Let ε = ω with ω^T = −ω. Then (1+ω)^(−T) = (1−ω)^(−1) = 1 + ω to first order, so all wave vectors are rotated by O = 1 + ω, with |K|, |G| and Ω unchanged. The harmonics mix within each l by a real orthogonal matrix U: β̃_i(OK) = ΣU_ij β̃_j(K). At fixed c this gives P′ = UP and ρ′ = UρU^T. Covariance gives Q_ij(OG) = ΣU_ik U_jl Q_kl(G), so Σρ′_ijQ′_ij = Σ(U^TU ρ U^TU)_kl Q_kl = Σρ_klQ_kl, and N(G) is unchanged. D⁰ and q are diagonal in lm and independent of m, so they commute with U, and ΣD⁰ρ and ΣqP*P are unchanged. Hence L is unchanged, for any c. The D⁰ and e q parts of A are symmetric tensors by themselves. The invariance of N means that the two brackets of (7.1) cancel for antisymmetric strain, so the antisymmetric part of the screening piece of A is minus that of B. It can be nonzero only when the screening D − D⁰ fails to commute with U, which requires that V not be spherical about the atom. Symmetrizing A and B separately gives the correct sum.

Entry 10. Where the result stops

Equation (7.4) is the exact derivative of the energy for a fixed set of integer labels, in the basis and in the density grid. Under strain that set fills a deformed sphere, so the effective cutoff changes. An energy curve computed at constant cutoff changes its set of plane waves in jumps as the cell is strained. Between jumps the labels are fixed and the slope is that of (7.4) for the current set. At each jump the energy steps, and the slope averaged over the steps differs from (7.4) by the Pulay stress, which vanishes as the basis becomes complete. A finite-difference test must keep the labels fixed. The formula also assumes that Q is evaluated in reciprocal space on the same set of G in N, in D and in B; a real-space or interpolated treatment of Q defines another discrete energy with its own derivative. The ions are clamped. At equilibrium positions the relaxation changes the energy only at second order, so (7.4) is then the relaxed stress; with nonzero forces it is the partial derivative at fixed reduced coordinates. In PAW the one-centre energy is a nonlinear function of ρ_ij with no explicit strain, and its derivative with respect to ρ_ij takes the place of D⁰_ij.

Entry 11. Worked example

The model has chosen parameters and is not a real material. The cell is triclinic, a₁ = (5.2, 0, 0), a₂ = (0.6, 5.6, 0), a₃ = (−0.4, 0.5, 6.0) bohr, so Ω = 5.2 × 5.6 × 6.0 = 174.72 bohr³. Two identical atoms sit at reduced positions (0.05, 0.10, 0.00) and (0.38, 0.37, 0.31). The local potential is v = −4πZ e^(−G²r_c²/2)/G² with Z = 2, r_c = 0.7 bohr and v(0) = 2πZr_c². Each atom has the normalized s and p Gaussian projectors of Entry 8 with γ = 1.0 bohr⁻² (B_s = 0.712705, B_p = 1.425411), D⁰ = 0.3 Ha for s and −0.3 Ha for p. The augmentation is Q_ij = χ_iχ_j with χ_s = A_s e^(−αr²/2), χ_c = A_p x_c e^(−αr²/2), α = 1.5 bohr⁻², and A_s = 0.406154, A_p = 0.544913 chosen so that q_s = 0.5 and q_p = 0.3. There is one k-point at reduced (0.15, 0.25, 0.30), two bands with f = 2, Hartree and Slater exchange, 137 plane waves fixed by a 6.5 Ha cutoff in the unstrained cell, and a 15³ grid. E_ion is additive and is left out, so all totals are the electronic part with the G = 0 convention of Entry 6.

Two separate numerical roads were used for the atomic functions and their strain derivatives. Energies were computed from the Cartesian closed forms of β̃ and Q(G), with generalized diagonalization and density mixing to self-consistency. The stress formula was evaluated from Bessel-function quadrature, Gaunt coefficients obtained by angular quadrature, and (8.1), with the self-consistent orbitals, density and potential taken from the energy calculation. The values of β and Q from the two roads agree to 1.5 × 10⁻¹⁵, and their strain derivatives agree with central differences (step 10⁻⁴, all nine components) to 8.2 × 10⁻⁹.

The levels are e₁ = −0.174091, e₂ = 0.020402 and e₃ = 0.106779 Ha. The gap e₃ − e₂ = 0.086377 Ha is small but finite, so fixed occupations are safe for small strain. The positive e₂ has no meaning by itself: the zero is set by V(G=0) = −0.187106 Ha. The density is positive at every grid point, the smallest value there being 5.110 × 10⁻³ bohr⁻³. The energies are E_kin = 1.003362, ΣD⁰ρ = 0.263689, E_loc = −0.899571, E_H = 0.331250, E_x = −1.003020 Ha, in total −0.304289 Ha.

Projections on atom 1, |P|² for s, p_x, p_y, p_z:

band 1: 0.153204, 0.006945, 0.010854, 0.016254
band 2: 0.149011, 0.000118, 0.002251, 0.046053

So ρ_ss = 2(0.153204 + 0.149011) = 0.604430. The p diagonal elements are 0.014125, 0.026209 and 0.124615, with sum 0.164949. The augmentation charge of atom 1 is 0.5 × 0.604430 + 0.3 × 0.164949 = 0.351700, half of the computed total 0.703399 out of N(0) = 4. The two atoms are equivalent: inversion through their midpoint exchanges them and sends k to −k, and time reversal sends it back. Energies and charges summed over atoms are thus twice the atom-1 value (the s-p elements of Re ρ_ij and D_ij change sign between the atoms, but their products do not), as in ΣD⁰ρ = 2 × 0.3 × (0.604430 − 0.164949) = 0.263689 Ha.

The screened coefficients of atom 1 are D_ss = −0.044488 and D_xx, D_yy, D_zz = −0.457683, −0.457850, −0.456719 Ha, with off-diagonal elements up to 0.010172 Ha in size. At the present energy zero, screening has moved D_ss by −0.344488 Ha and reversed its sign. The reversal depends on that zero: with V(G=0) shifted to zero, D_ss would be −0.044488 + 0.5 × 0.187106 = +0.049065 Ha. The weight D_ss − e_n q_ss does not depend on it. The s weight of (7.2) is

band 1: −0.044488 − (−0.174091)(0.5) = +0.042558 Ha
band 2: −0.044488 − (0.020402)(0.5) = −0.054689 Ha

The two bands have weights of opposite sign.

The volume part (7.5) can be done by hand. For atom 1, the diagonal products D_iiρ_ii are −0.026890, −0.006465, −0.012000 and −0.056914 Ha. The off-diagonal pairs (D in Ha, Re ρ) are sx (−0.001853, 0.040041), sy (−0.001633, 0.036231), sz (−0.010172, −0.003842), xy (−0.001755, 0.016685), xz (−0.002231, 0.015430), yz (−0.002278, 0.044090); their products sum to −0.000258, counted twice −0.000517. So ΣDρ = −0.102786 Ha. The augmentation charge per electron is 0.5 × 0.153204 + 0.3 × 0.034053 = 0.086818 in band 1 and 0.5 × 0.149011 + 0.3 × 0.048422 = 0.089032 in band 2, which gives

Σ f e q|P|² = 2(−0.174091 × 0.086818 + 0.020402 × 0.089032) = −0.026596 Ha

A(volume) = −2(−0.102786 + 0.026596) = 0.152380 Ha

against the computed 0.152379 Ha, the difference being rounding.

Diagonal components of dE/dε in Ha, order xx, yy, zz:

kinetic     −0.321171  −0.593046  −1.092507
local       −0.147421  −0.535004  −0.279303
Hartree     −0.159542  −0.030968  −0.140740
exchange     0.334340   0.334340   0.334340
A, D⁰       −0.164086  −0.137441  −0.044531
A, screen    0.330805   0.302988   0.310373
A, −e q     −0.043159  −0.041851  −0.040559
A            0.123561   0.123696   0.225283
B           −0.110595  −0.112125  −0.129329
total       −0.280829  −0.813107  −1.082255

Shear components, symmetric part, order yz, xz, xy:

kinetic      0.012433   0.079490  −0.055664
local        0.248765   0.166437   0.145134
Hartree     −0.054881  −0.029912  −0.027011
A, D⁰        0.030439   0.006776   0.009415
A, screen    0.037322   0.030679   0.021691
A, −e q     −0.005087  −0.004485  −0.003733
A            0.062673   0.032970   0.027373
B            0.001475   0.005714   0.003782
total        0.270466   0.254699   0.093614

The scaling limits hold: the kinetic trace is −2.006724 = −2 × 1.003362, the Hartree trace is −0.331250 = −E_H, and the exchange term is 1.003020/3 = 0.334340 on the diagonal and zero in shear. The trace of B is negative, as (7.6) predicts for a positive charge in a well. The shape part of A is 0.123561 − 0.152379 = −0.028818 Ha in xx and 0.225283 − 0.152379 = +0.072904 Ha in zz, the direction with the largest p occupation. The xx total is −0.321171 − 0.147421 − 0.159542 + 0.334340 + 0.123561 − 0.110595 = −0.280828 Ha, equal to the tabulated value within rounding.

The decisive test does not use fixed c. The cell was strained by ±2 × 10⁻⁴ (shear split equally between ab and ba), the self-consistent problem solved again, and the central difference of the energy taken. It gives −0.280829, −0.813107, −1.082255, 0.270466, 0.254699, 0.093614 Ha, with largest deviation from (7.4) of 5.2 × 10⁻⁸ Ha. The finite difference of L at fixed c agrees in all nine components to 2.2 × 10⁻⁸ Ha. The finite difference of E alone at fixed c gives −0.237670 Ha in xx, which is not the stress; adding the constraint term, −0.237670 − 0.043159 = −0.280829 Ha, restores it.

At fixed c the charge drifts by ∂N(0)/∂ε = −0.498261, −0.458415, −0.486867 electrons on the diagonal and −0.062105, −0.047676, −0.034318 in shear. The Ω^(−1/2) of the projectors alone would give −0.703399 on the diagonal; the shape part gives back 0.703399 − 0.498261 = 0.205138 in xx. If one level e served for both bands, the ratio of the e q term to minus the drift would be the same for all components. It is −0.043159/0.498261 = −0.0866 Ha in xx, −0.040559/0.486867 = −0.0833 Ha in zz and −0.003733/0.034318 = −0.1088 Ha in xy, all between e₁ and e₂ and all different.

With V₀ = 0.37 Ha added to V and the eigenproblem solved again, A changed by less than 10⁻¹⁵ Ha. Without the e q term it would have moved by 0.37 × (−0.498261) = −0.184357 Ha in xx. The antisymmetric parts ½(M_ab − M_ba) for yz, xz, xy are 2.219, 2.273, −1.667 × 10⁻⁴ Ha for A and −2.219, −2.273, +1.667 × 10⁻⁴ Ha for B. Only the non-spherical part of the screening matrix contributes to them, and its elements are at most 0.010172 Ha in size; in yz and xz the s-p and p-p parts also enter with opposite signs and partly offset each other. The values are far above the numerical error, and those of A and B cancel.

In pressure units, 1 Ha/bohr³ = 29421.02 GPa, so σ_xx = −0.280829/174.72 × 29421.02 = −47.289 GPa. With σ_yy = −136.919 and σ_zz = −182.240 GPa, p = 366.448/3 = 122.149 GPa. This large value is not the pressure of a crystal, since the ion-ion term is absent, the positions are not relaxed and one k-point of low symmetry is used. The figures serve to compare terms within the model, and some of them depend on convention: the local term on whether the v(0) energy is counted there or with the ion-ion energy, the screening and e q parts of A on the energy zero. A contributes −26.524 GPa to p and B contributes +19.760 GPa, together −6.764 GPa, so in this model A alone is about four times the sum and B alone has the opposite sign. Omitting e q loses 7.048 GPa at the present energy zero. Using D⁰ in place of D omits the screening trace 0.330805 + 0.302988 + 0.310373 = 0.944166 Ha, a pressure term of −0.944166/3/174.72 × 29421.02 = −53.0 GPa, again at the present energy zero, since a shift V₀ changes the screening trace by V₀ times the trace of ∂N(0)/∂ε.

Numbers as computed

```
a1 (bohr):  5.20  0.00  0.00
a2 (bohr):  0.60  5.60  0.00
a3 (bohr): -0.40  0.50  6.00
tau reduced: 0.05 0.10 0.00 | 0.38 0.37 0.31  k reduced: 0.15 0.25 0.30
Omega = 174.7200 bohr^3, Ecut = 6.5 Ha, Npw = 137, grid = 15^3
Z = 2, rc = 0.7 bohr, gamma = 1.0, alpha = 1.5 bohr^-2, f = 2, 2
D0 s,p = 0.3, -0.3 Ha; q s,p = 0.5, 0.3
Bs,Bp,As,Ap (a.u.):   0.712705   1.425411   0.406154   0.544913
e1,e2,e3 (Ha):  -0.174091   0.020402   0.106779  V(G=0) = -0.187106 Ha
E terms (Ha): kin=1.003362 nl0=0.263689 loc=-0.899571 har=0.331250 x=-1.003020
E electronic = -0.30428926 Ha, min n = 5.110e-03 bohr^-3
charge N(0) = 4.00000000, augmentation charge = 0.703399
|P|^2 band 1 atom1 s,px,py,pz:   0.153204   0.006945   0.010854   0.016254
|P|^2 band 2 atom1 s,px,py,pz:   0.149011   0.000118   0.002251   0.046053
Re rho atom1 row 0:   0.604430   0.040041   0.036231  -0.003842
Re rho atom1 row 1:   0.040041   0.014125   0.016685   0.015430
Re rho atom1 row 2:   0.036231   0.016685   0.026209   0.044090
Re rho atom1 row 3:  -0.003842   0.015430   0.044090   0.124615
D atom1 row 0 (Ha):  -0.044488  -0.001853  -0.001633  -0.010172
D atom1 row 1 (Ha):  -0.001853  -0.457683  -0.001755  -0.002231
D atom1 row 2 (Ha):  -0.001633  -0.001755  -0.457850  -0.002278
D atom1 row 3 (Ha):  -0.010172  -0.002231  -0.002278  -0.456719
D_ss - e_n q_ss atom1 (Ha):   0.042558  -0.054689
dE/deps (Ha), symmetric part, order xx yy zz yz xz xy
kin         -0.321171  -0.593046  -1.092507   0.012433   0.079490  -0.055664
loc         -0.147421  -0.535004  -0.279303   0.248765   0.166437   0.145134
har         -0.159542  -0.030968  -0.140740  -0.054881  -0.029912  -0.027011
x            0.334340   0.334340   0.334340   0.000000   0.000000   0.000000
A: D0       -0.164086  -0.137441  -0.044531   0.030439   0.006776   0.009415
A: screen    0.330805   0.302988   0.310373   0.037322   0.030679   0.021691
A: -e q     -0.043159  -0.041851  -0.040559  -0.005087  -0.004485  -0.003733
A total      0.123561   0.123696   0.225283   0.062673   0.032970   0.027373
B (dQ)      -0.110595  -0.112125  -0.129329   0.001475   0.005714   0.003782
total       -0.280829  -0.813107  -1.082255   0.270466   0.254699   0.093614
FD SCF      -0.280829  -0.813107  -1.082255   0.270466   0.254699   0.093614
FD E fix c  -0.237670  -0.771256  -1.041696   0.275553   0.259184   0.097348
volume part of A (each diagonal element) = 0.152379 Ha
antisym A yz,xz,xy (Ha):   2.219e-04   2.273e-04  -1.667e-04
antisym B yz,xz,xy (Ha):  -2.219e-04  -2.273e-04   1.667e-04
dN(0)/deps at fixed c (electrons):  -0.498261  -0.458415  -0.486867  -0.062105  -0.047676  -0.034318
1 Ha/bohr^3 = 29421.02 GPa
sigma A       (GPa):    20.806    20.829    37.935    10.554     5.552     4.609  P = -26.524
sigma A: -e q (GPa):    -7.267    -7.047    -6.830    -0.857    -0.755    -0.629  P = 7.048
sigma B       (GPa):   -18.623   -18.881   -21.778     0.248     0.962     0.637  P = 19.760
sigma total   (GPa):   -47.289  -136.919  -182.240    45.544    42.889    15.764  P = 122.149
steps h = 1e-04 (fixed c), 2e-04 (SCF); shift V0 = 0.37 Ha
max err: values 1.5e-15, derivs 8.2e-09, L 2.2e-08 Ha, SCF 5.2e-08 Ha, shift 7.2e-16 Ha
```
